**Delivered fraction of radicals across a reacting gap**

The program tests \(F=1/\cosh(L/\lambda)\), with \(\lambda=\sqrt{D/k}\), where \(L\) is the gap, \(D\) the diffusion coefficient, \(k\) the first-order loss frequency and \(F\) the fraction of the net injected flux that reaches an absorbing wall. It asserts that a finite-volume particle balance reproduces the fraction and the density profile for \(L/\lambda\) from 0.1 to 6, as well as the thin and thick limits and the open-backed source. A random walk with killing, which uses no differential equation, must agree within four standard errors; it gives 0.3310 ± 0.0024 against 0.3332 from the formula. Further assertions cover the wall condition for finite sticking, the sensitivity to \(k\), and the series for escape at the rim of a disc. The example is O atoms crossing 1 cm of O\(_2\) at 10 Torr and 300 K, with rough typical gas data. The output also sizes some of the neglected effects one at a time, though not the loss of O atoms at the source plane or their re-formation from ozone by metastable O\(_2\): warming the gas to 350 K raises \(F\) by 80 %, rim escape lowers it by up to 14 %, and the chosen gas flow changes it by less than 1 %.

## Verification by program

```python
"""
Result under test: radicals enter a gap at z = 0 with a given net flux, diffuse
(coefficient D), are lost in the gas at frequency k, and are absorbed at z = L.
The fraction of the net injected flux that reaches the wall is
    F = 1 / cosh(L / lam),   lam = sqrt(D / k)   (reaction-diffusion length).
x = L / lam; s = sticking probability; w = wall speed, (wall flux)/(wall density).
Lengths are in cm, times in s, densities in cm^-3, pressures in Torr.
Example: O atoms in O2 moving to a silver film; gas data are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import jn_zeros


def delivered(x):
    return 1.0 / np.cosh(x)


def delivered_sticking(x, wall_ratio):
    """wall_ratio = D / (w lam)."""
    return 1.0 / (np.cosh(x) + wall_ratio * np.sinh(x))


def solve_gap(length, D, k, wall_speed=np.inf, cells=2000, source_cell=0):
    """Particle balance in boxes for unit injected flux, closed back plane."""
    dz = length / cells
    link = D / dz
    wall_link = 1.0 / (dz / (2 * D) + 1.0 / wall_speed)
    band = np.zeros((3, cells))
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1] = 2 * link + k * dz
    band[1, 0] -= link
    band[1, -1] += wall_link - link
    source = np.zeros(cells)
    source[source_cell] = 1.0
    density = solve_banded((1, 1), band, source)
    centres = (np.arange(cells) + 0.5) * dz
    return centres, density, wall_link * density[-1]


# ---- Fraction, profile and fixed-density ratio, from the box balance ----
for x in (0.1, 1.0, 3.0, 6.0):
    z, n, wall_flux = solve_gap(x, 1.0, 1.0)
    assert abs(wall_flux / delivered(x) - 1) < 1e-4
    profile = np.sinh(x - z) / np.cosh(x)
    assert np.max(np.abs(n - profile)) < 1e-4 * profile.max()
    n_source = n[0] + z[0]          # unit gradient at the source plane
    assert abs(wall_flux * x / n_source / (x / np.sinh(x)) - 1) < 1e-3

# ---- Thin and thick limits, transit time, open-backed source ----
thin_flux = solve_gap(0.1, 1.0, 1.0)[2]
assert abs((1 - thin_flux) / (0.1**2 / 2) - 1) < 0.01
thick_flux = solve_gap(6.0, 1.0, 1.0)[2]
assert abs(thick_flux / (2 * np.exp(-6.0)) - 1) < 1e-3
z, n, _ = solve_gap(2.0, 3.0, 0.0)
assert abs(n.sum() * (z[1] - z[0]) / (2.0**2 / (2 * 3.0)) - 1) < 1e-4
z, n, open_flux = solve_gap(16.0, 1.0, 1.0, cells=4000, source_cell=3000)
open_distance = 16.0 - z[3000]
assert abs(open_flux / np.exp(-open_distance) - 1) < 1e-3

# ---- Wall speed: half-range fluxes of a slightly skewed Maxwellian ----
skew = 0.05                          # thermal velocity spread = 1, density = 1


def one_way(sign):
    def integrand(v):
        gauss = np.exp(-v * v / 2) / np.sqrt(2 * np.pi)
        return v * gauss * (1 + sign * skew * v)
    return quad(integrand, 0, np.inf)[0]


incoming, returning = one_way(1), one_way(-1)
s_test = 1 - returning / incoming
w_test = np.sqrt(8 / np.pi) / 4 * s_test / (1 - s_test / 2)
assert abs((incoming - returning) / w_test - 1) < 1e-7

# ---- Example inputs ----
gap = 1.0                            # cm
pressure = 10.0                      # Torr
temperature = 300.0                  # K
D_times_p = 200.0                    # Torr cm2/s at 300 K, rough
k3_300 = 6e-34                       # cm6/s, O + O2 + O2, rough
D_power, k3_power = 1.75, -2.4       # temperature exponents, rough
flux_in = 1e14                       # cm^-2 s^-1
disc_radius = 7.5                    # cm
flow_sccm = 100.0
k_ozone = 8e-15                      # cm3/s, O + O3, rough
k_recomb = 3e-33                     # cm6/s, O + O + O2, rough
mass_O = 15.999 * const.atomic_mass  # kg


def gas_density(p, T):
    return p * const.torr / (const.k * T) * 1e-6


def gas_data(p, T):
    D = D_times_p / p * (T / 300.0)**D_power
    k = k3_300 * (T / 300.0)**k3_power * gas_density(p, T)**2
    return D, k


D, k = gas_data(pressure, temperature)
lam = np.sqrt(D / k)
x = gap / lam
F = delivered(x)
n_source = flux_in * lam / D * np.tanh(x)
_, box_density, box_F = solve_gap(gap, D, k)
assert abs(box_F / F - 1) < 1e-4
box_source = box_density[0] + gap / 2000 / 2 / D
assert abs(flux_in * box_source / n_source - 1) < 1e-3
half_gap = lam * np.arccosh(2.0)
assert abs(solve_gap(half_gap, D, k)[2] - 0.5) < 1e-4

# ---- Random walk with killing: no differential equation used ----
rng = np.random.default_rng(7)
sites, walkers = 40, 40000
kill = k * (gap / sites)**2 / (2 * D)
position = np.zeros(walkers, dtype=int)
arrived = 0
while position.size:
    position = np.abs(position + 2 * rng.integers(0, 2, position.size) - 1)
    position = position[rng.random(position.size) > kill]
    at_wall = position == sites
    arrived += int(at_wall.sum())
    position = position[~at_wall]
F_walk = arrived / walkers
F_error = np.sqrt(F_walk * (1 - F_walk) / walkers)
assert abs(F_walk - F) < 4 * F_error

# ---- Sensitivity to the loss frequency ----
slope = -x / 2 * np.tanh(x)
up = solve_gap(gap, D, 1.01 * k)[2]
down = solve_gap(gap, D, 0.99 * k)[2]
assert abs(np.log(up / down) / np.log(1.01 / 0.99) / slope - 1) < 1e-3
F_k_up = delivered(x * np.sqrt(1.2))

# ---- Finite sticking ----
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass_O)) * 100
free_path = 3 * D / speed
sticking_rows = []
for s in (1.0, 0.1, 0.001):
    w = speed / 4 * s / (1 - s / 2)
    ratio = D / (w * lam)
    F_s = delivered_sticking(x, ratio)
    assert abs(solve_gap(gap, D, k, wall_speed=w)[2] / F_s - 1) < 1e-4
    sticking_rows.append((s, ratio, F_s))

# ---- Showerhead flow with viscous radial outflow ----
molecules = flow_sccm / 60 * const.atm / (const.k * 273.15) * 1e-6
area = np.pi * disc_radius**2
flow_speed = molecules / gas_density(pressure, temperature) / area


def delivered_with_flow(U):
    """Integrate from the wall (unit flux there) back to the source plane."""
    def slope_of(z, y):
        t = z / gap
        u = U * (1 - 3 * t**2 + 2 * t**3)
        return [y[1], (u * y[1] + k * y[0]) / D]
    run = solve_ivp(slope_of, (gap, 0.0), [0.0, -1.0 / D],
                    rtol=1e-9, atol=1e-13)
    n0, gradient = run.y[:, -1]
    return 1.0 / (U * n0 - D * gradient)


assert abs(delivered_with_flow(0.0) / F - 1) < 1e-6
F_flow = delivered_with_flow(flow_speed)

# ---- Rim of a finite disc, worst case: zero density at the rim ----
roots = jn_zeros(0, 200)
lam_modes = 1 / np.sqrt(1 / lam**2 + (roots / disc_radius)**2)
F_rim = np.sum(4 / roots**2 * delivered(gap / lam_modes))
nr, nz = 150, 80
dr, dz = disc_radius / nr, gap / nz
faces = np.arange(nr + 1) * dr
ring = (faces[1:]**2 - faces[:-1]**2) / 2
inner = faces[1:-1] / dr
r_diag = np.append(inner, 2 * faces[-1] / dr)
r_diag[1:] += inner
radial = diags([-inner, r_diag, -inner], [-1, 0, 1])
radial = diags(1 / ring) @ radial
z_diag = np.full(nz, 2.0)
z_diag[0], z_diag[-1] = 1.0, 3.0
axial = diags([-np.ones(nz - 1), z_diag, -np.ones(nz - 1)], [-1, 0, 1]) / dz**2
balance = D * (kron(axial, identity(nr)) + kron(identity(nz), radial))
balance = (balance + k * identity(nr * nz)).tocsc()
source = np.zeros((nz, nr))
source[0] = 1 / dz
density2d = spsolve(balance, source.ravel()).reshape(nz, nr)
F_rim_box = np.sum(ring * density2d[-1]) * 2 * D / dz / ring.sum()
assert abs(F_rim_box / F_rim - 1) < 3e-3

# ---- Warmer gas, ozone and recombination ----
D_warm, k_warm = gas_data(pressure, 350.0)
F_warm = delivered(gap * np.sqrt(k_warm / D_warm))
ozone = flux_in * (1 - F) / flow_speed
ozone_loss = k_ozone * ozone
F_ozone = delivered(gap * np.sqrt((k + ozone_loss) / D))
recomb_loss = 2 * k_recomb * n_source * gas_density(pressure, temperature)


def change(value):
    return f"{value:.4f} (change {100 * (value / F - 1):+.2f} %)"


print("INPUTS (gas data are rough typical values)")
print(f"gap L = {gap:.1f} cm, pressure = {pressure:.0f} Torr, "
      f"temperature = {temperature:.0f} K")
print(f"D times pressure at 300 K = {D_times_p:.0f} Torr cm2/s")
print(f"three-body coefficient at 300 K = {k3_300:.1e} cm6/s")
print(f"temperature exponents: D {D_power}, three-body {k3_power}")
print(f"injected O flux = {flux_in:.1e} cm^-2 s^-1")
print(f"disc radius = {disc_radius} cm, O2 flow = {flow_sccm:.0f} sccm")
print(f"O + O3 coefficient = {k_ozone:.1e} cm3/s")
print(f"O + O + O2 coefficient = {k_recomb:.1e} cm6/s")
print("MAIN RESULT")
print(f"gas density = {gas_density(pressure, temperature):.3e} cm^-3")
print(f"D = {D:.2f} cm2/s, loss frequency k = {k:.2f} s^-1")
print(f"reaction-diffusion length = {lam:.4f} cm, L/lam = {x:.4f}")
print(f"delivered fraction, formula = {F:.4f}")
print(f"delivered fraction, box balance = {box_F:.4f}")
print(f"delivered fraction, random walk = {F_walk:.4f} +- {F_error:.4f}")
print(f"flux reaching wall = {flux_in * F:.3e} cm^-2 s^-1")
print(f"O density at source plane = {n_source:.3e} cm^-3")
print(f"lossless mean transit time L^2/(2D) = {1e3 * gap**2 / (2 * D):.2f} ms")
print(f"thin-gap estimate = {1 - x**2 / 2:.4f}")
print(f"thick-gap estimate = {2 * np.exp(-x):.4f}")
print(f"open-backed source fraction = {np.exp(-x):.4f}")
print(f"fixed-density flux ratio x/sinh(x) = {x / np.sinh(x):.4f}")
print(f"gap for half delivery = {half_gap:.4f} cm")
print("PRESSURE DEPENDENCE at the same gap and temperature")
for p in (1.0, 3.0, 5.0, 10.0, 20.0):
    D_p, k_p = gas_data(p, temperature)
    lam_p = np.sqrt(D_p / k_p)
    print(f"p = {p:4.0f} Torr: lam = {lam_p:.4f} cm, L/lam = {gap / lam_p:.4f}, "
          f"fraction = {delivered(gap / lam_p):.3e}")
print("NEGLECTED EFFECTS, delivered fraction with each one alone")
print(f"mean O speed = {speed:.3e} cm/s, free path 3D/v = {free_path:.2e} cm")
print(f"free path / lam = {free_path / lam:.2e}")
for s, ratio, F_s in sticking_rows:
    print(f"sticking {s:g}: D/(w lam) = {ratio:.3e}, fraction = {change(F_s)}")
print(f"flow speed at showerhead = {flow_speed:.3f} cm/s, "
      f"U L/D = {flow_speed * gap / D:.4f}")
print(f"with gas flow: {change(F_flow)}")
print(f"with rim escape, series: {change(F_rim)}")
print(f"with rim escape, 2D boxes: {F_rim_box:.4f}")
print(f"gas at 350 K: D = {D_warm:.2f} cm2/s, k = {k_warm:.2f} s^-1")
print(f"with gas at 350 K: {change(F_warm)}")
print(f"ozone density without wall loss = {ozone:.2e} cm^-3, added loss = {ozone_loss:.3f} s^-1")
print(f"with O + O3 loss: {change(F_ozone)}")
print(f"O + O loss at source plane = {recomb_loss:.2e} s^-1, "
      f"relative to k = {recomb_loss / k:.1e}")
print(f"sensitivity d ln F / d ln k = {slope:.4f}")
print(f"with k raised by 20 %: {change(F_k_up)}")
print("success")
```

Printed output:

```
INPUTS (gas data are rough typical values)
gap L = 1.0 cm, pressure = 10 Torr, temperature = 300 K
D times pressure at 300 K = 200 Torr cm2/s
three-body coefficient at 300 K = 6.0e-34 cm6/s
temperature exponents: D 1.75, three-body -2.4
injected O flux = 1.0e+14 cm^-2 s^-1
disc radius = 7.5 cm, O2 flow = 100 sccm
O + O3 coefficient = 8.0e-15 cm3/s
O + O + O2 coefficient = 3.0e-33 cm6/s
MAIN RESULT
gas density = 3.219e+17 cm^-3
D = 20.00 cm2/s, loss frequency k = 62.17 s^-1
reaction-diffusion length = 0.5672 cm, L/lam = 1.7630
delivered fraction, formula = 0.3332
delivered fraction, box balance = 0.3332
delivered fraction, random walk = 0.3310 +- 0.0024
flux reaching wall = 3.332e+13 cm^-2 s^-1
O density at source plane = 2.674e+12 cm^-3
lossless mean transit time L^2/(2D) = 25.00 ms
thin-gap estimate = -0.5541
thick-gap estimate = 0.3430
open-backed source fraction = 0.1715
fixed-density flux ratio x/sinh(x) = 0.6231
gap for half delivery = 0.7470 cm
PRESSURE DEPENDENCE at the same gap and temperature
p =    1 Torr: lam = 17.9366 cm, L/lam = 0.0558, fraction = 9.984e-01
p =    3 Torr: lam = 3.4519 cm, L/lam = 0.2897, fraction = 9.595e-01
p =    5 Torr: lam = 1.6043 cm, L/lam = 0.6233, fraction = 8.329e-01
p =   10 Torr: lam = 0.5672 cm, L/lam = 1.7630, fraction = 3.332e-01
p =   20 Torr: lam = 0.2005 cm, L/lam = 4.9866, fraction = 1.366e-02
NEGLECTED EFFECTS, delivered fraction with each one alone
mean O speed = 6.301e+04 cm/s, free path 3D/v = 9.52e-04 cm
free path / lam = 1.68e-03
sticking 1: D/(w lam) = 1.119e-03, fraction = 0.3329 (change -0.11 %)
sticking 0.1: D/(w lam) = 2.127e-02, fraction = 0.3267 (change -1.97 %)
sticking 0.001: D/(w lam) = 2.237e+00, fraction = 0.1072 (change -67.84 %)
flow speed at showerhead = 0.787 cm/s, U L/D = 0.0394
with gas flow: 0.3313 (change -0.59 %)
with rim escape, series: 0.2856 (change -14.30 %)
with rim escape, 2D boxes: 0.2856
gas at 350 K: D = 26.19 cm2/s, k = 31.55 s^-1
with gas at 350 K: 0.6005 (change +80.21 %)
ozone density without wall loss = 8.47e+13 cm^-3, added loss = 0.678 s^-1
with O + O3 loss: 0.3302 (change -0.90 %)
O + O loss at source plane = 5.16e-03 s^-1, relative to k = 8.3e-05
sensitivity d ln F / d ln k = -0.8311
with k raised by 20 %: 0.2840 (change -14.79 %)
success
```
